# Two Proofs of the Low–Burnett–Kroll Soft-Photon Theorem, part 1

(Sections cited here and not found follow in the second part.)

## I. The theorem from off-shell functions and Ward–Takahashi identities

A calculation of photon emission in a collision of composite or strongly interacting particles has to decide how much of their structure to model. One choice is to build the radiative amplitude diagram by diagram, with off-shell vertices, dressed propagators and contact terms, none of which elastic scattering measures. The other is to take the elastic amplitude as given and attach the photon to it by a formula. The second choice is legitimate up to a definite order in the photon momentum $k$. The terms of order $1/k$ and $k^0$ of the amplitude follow from the on-shell elastic amplitude, its first derivatives, the charges and the magnetic moments of the external particles; modelling starts at order $k$. For an unpolarized rate the moments are not needed through order $1/k$. Both statements hold under conditions that exclude massless particles in loops.

### Conventions and statement

Atomic units are unnatural for this problem. We set $\hbar=c=1$, measure energies in GeV, and use Heaviside–Lorentz charge, $e^2=4\pi\alpha$, with metric $(+,-,-,-)$ and $\not p=\gamma^\mu p_\mu$. The process is $a+b\to c+d+\gamma$ with spin-½ particles $a,c$ and spin-0 particles $b,d$, all massive. Particle $i$ has momentum $p_i$, mass $m_i$, charge $eQ_i$ and sign $\eta_i=+1$ if outgoing, $-1$ if incoming:
$$\sum_i\eta_ip_i+k=0,\qquad p_i^2=m_i^2,\qquad k^2=0 .$$
The polarization vector $\varepsilon$ is real with $\varepsilon\cdot k=0$, so $\not\varepsilon\not k=-\not k\not\varepsilon$. We define
$$F=\not\varepsilon\not k=\tfrac12[\not\varepsilon,\not k],\qquad F\not k=\not kF=0,\qquad \Lambda_i=\frac{\not p_i+m_i}{2m_i}.$$
Spinors obey $\bar uu=2m$ and $\sum_su\bar u=\not p+m$. On the mass shell $\Lambda^2=\Lambda$, $\Lambda u=u$, $\bar u\Lambda=\bar u$.

The covariant derivative is $D_\mu=\partial_\mu+ieQA_\mu$. A propagator is $iS$, a photon vertex $-ie\Gamma^\mu$, and the elastic amplitude is $i\bar u_cTu_a$. Attaching a photon to a leg multiplies by $(-ie)(i)=e$.

The elastic surface $E$ is the set $p_i^2=m_i^2$, $\sum\eta_ip_i=0$. On it the matrix $\Lambda_cT\Lambda_a=\sum_{s,s'}u_c^{s'}(\bar u_c^{s'}Tu_a^{s})\bar u_a^{s}/4m_am_c$ contains the four physical spin amplitudes and nothing else. Let $N(p_a,p_b,p_c,p_d)$ be any smooth matrix function of four independent momenta that equals it on $E$. With $\partial_{i\nu}=\partial/\partial p_i^\nu$,
$$J=\sum_i\eta_iQ_i\frac{\varepsilon\cdot p_i}{p_i\cdot k},\qquad G_i^\nu=Q_i\left(\frac{\varepsilon\cdot p_i}{p_i\cdot k}k^\nu-\varepsilon^\nu\right),\qquad\hat\mu_i=Q_i+\kappa_i,$$
the theorem, at first order in $e$, reads
$$\frac{M}{e}=\bar u_c\left[\Big(J+\sum_iG_i\cdot\partial_i\Big)N+\hat\mu_c\frac{FN}{2p_c\cdot k}-\hat\mu_a\frac{NF}{2p_a\cdot k}\right]u_a+O(k),\tag{1}$$
where everything is evaluated at the radiative momenta and $e\hat\mu_i/2m_i$ is the magnetic moment of particle $i$. The term $JN$ starts at order $1/k$; the others are of order $k^0$.

### Two consequences of gauge invariance

The effective action is unchanged under $\psi\to e^{-ieQ\lambda}\psi$, $A_\mu\to A_\mu+\partial_\mu\lambda$, because the two terms $\mp ieQ\,\partial_\mu\lambda$ cancel in $D_\mu\psi$. This requires every interaction term to be neutral, so $\sum\eta_iQ_i=0$ is an input here. The action in the background $\partial_\mu\lambda$ therefore equals the action without background for the field $e^{ieQ\lambda}\psi$.

Take first $\lambda=\lambda_0e^{ik\cdot x}$, so $A_\mu=ik_\mu\lambda$, and a fermion entering with $P$ and leaving with $p=P-k$. The term linear in $\lambda_0$ is $-e\,ik_\mu\Gamma^\mu(p,P)$ on the background side. On the other side the phase on $\psi$ gives $+ieQS^{-1}(p)$ and the phase on $\bar\psi$ gives $-ieQS^{-1}(P)$. Dividing by $-ie$,
$$k_\mu\Gamma^\mu(p,P)=Q\,[S^{-1}(P)-S^{-1}(p)].\tag{2}$$
The same argument gives the same identity for a scalar with propagator $iD$.

Take next $\lambda=A\cdot x$ with constant $A$. A mode $e^{-ip_0\cdot x}$ becomes $e^{-i(p_0+eQA)\cdot x}$, so every Green function in this background is the background-free one at $p_i-eQ_iA$. The shift respects momentum conservation because $\sum\eta_iQ_i=0$. It applies to the full propagators and hence to the function $T$ left after amputating them, defined for off-shell, momentum-conserving arguments. The part of the amputated function linear in $A$ is the sum $I$ of all insertions of a zero-momentum photon that are not on an external leg. With $A\to\varepsilon$,
$$I(k=0)=-e\sum_iQ_i\,\varepsilon\cdot\partial_iT .\tag{3}$$
The sign agrees with the kinetic term, where $\not p-m\to-eQ\not\varepsilon$. The combination $\sum Q_i\,\varepsilon\cdot\partial_i$ differentiates along the momentum-conserving surface, so (3) does not depend on how $T$ is continued away from it. The first analyticity assumption enters here: $I(k)=I(0)+O(k)$.

### A lemma on null vectors

Suppose $\rho^\mu(k)=\rho^\mu(0)+O(k)$ and $k_\mu\rho^\mu(k)=k_\mu V^\mu+O(k^2)$ for all real null $k$ near zero. Put $k=\omega\hat k$, divide by $\omega$, and let $\omega\to0$: $\hat k_\mu[\rho^\mu(0)-V^\mu]=0$. The choices $\hat k=(1,\pm\mathbf e_j)$ give by sum the time component and by difference the space components, so $\rho^\mu(0)=V^\mu$.

### Emission from a leg

Consider an outgoing fermion, $P=p+k$, $x=P^2-m^2$, which is $2p\cdot k$ for $k^2=0$. The particle is assumed to be an isolated pole with unit residue,
$$S(P)=\frac{\not P+m}{x}+S_{\rm reg}(P),$$
with $S_{\rm reg}$ analytic at $x=0$ and no second state of the same mass into which the photon could turn it. The vertex is assumed to conserve parity. It is then built from $p^\mu$ and $k^\mu$ times $1,\not p,\not k,\not p\not k$, and from $\gamma^\mu$ times the same four matrices. Anticommuting $\not p$ to the left, where $\bar u\not p=m\bar u$, leaves six structures:
$$\bar u\Gamma^\mu=\bar u\,[g_1\gamma^\mu+g_2\gamma^\mu\not k+g_3p^\mu+g_4p^\mu\not k+g_5k^\mu+g_6k^\mu\not k].$$
The second analyticity assumption is that the $g_j(x,k^2)$ have Taylor series at the origin. The terms $g_5,g_6$ vanish against $\varepsilon$, and against $k$ when $k^2=0$; they are dropped.

Two identities do the work. Since $\not k=\not P-\not p$,
$$\bar u\not k=\bar u(\not P-m).\tag{4}$$
Since $\not\varepsilon\not p=2\varepsilon\cdot p-\not p\not\varepsilon$, one has $\bar u\not\varepsilon\not p=\bar u(2\varepsilon\cdot p-m\not\varepsilon)$; adding $\not\varepsilon\not k-m\not\varepsilon$,
$$\bar u\not\varepsilon(\not P-m)=\bar u\,[2\varepsilon\cdot p-2m\not\varepsilon+F].\tag{5}$$
Neither uses $k^2=0$. Multiply both from the right by $\not P+m$ and use $(\not P-m)(\not P+m)=x$. Then $\bar u\not k(\not P+m)=x\bar u$ and $\varepsilon\cdot p\,\bar u(\not P+m)=\bar u(m\not\varepsilon-\tfrac12F)(\not P+m)+\tfrac12x\bar u\not\varepsilon$. Substituting,
$$\bar u\,\varepsilon\!\cdot\!\Gamma\,S=\bar u\Big[(g_1+mg_3)\not\varepsilon+(g_2-\tfrac12g_3)F\Big]\frac{\not P+m}{x}+\bar u\Big[\tfrac12g_3\not\varepsilon+g_4\,\varepsilon\cdot p+\varepsilon\!\cdot\!\Gamma S_{\rm reg}\Big].\tag{6}$$
The second bracket has no pole. In the first, the $x$-dependence of the $g_j$ supplies factors of $x$ that cancel the pole, so the pole is governed by two constants.

The first constant is the charge. Contract the vertex with $k$, use (2) with $\bar uS^{-1}(p)=0$, and multiply by $S(P)$:
$$\bar u\,[g_1\not k+\tfrac12x(g_3+g_4\not k)]S(P)=Q\bar u .$$
As $k\to0$, $\bar u\not kS\to\bar u$ by (4), $\tfrac12x\bar uS\to\tfrac12\bar u(\not p+m)=m\bar u$, and the $g_4$ term is $O(k)$. Hence $g_1+mg_3=Q$ at the origin.

The second constant is the anomalous moment. Put $P$ on shell with small spacelike $k^2$ and multiply (4) and (5) by $u(P)$; the terms with $(\not P-m)u(P)$ vanish. The on-shell vertex becomes $\bar u[F_1\not\varepsilon+F_2F/2m]u$ with $F_1=g_1+mg_3$ and $F_2=2mg_2-mg_3$ at $x=0$, and $\kappa=F_2(0)$. Equation (5) also gives the Gordon form $\bar u\not\varepsilon u(P)=\bar u(2\varepsilon\cdot p+F)u(P)/2m$, so at $k^2\to0$
$$\bar u(p)\,\varepsilon\!\cdot\!\Gamma\,u(P)=\bar u(p)\left[\frac{Q\,\varepsilon\cdot p}{m}+\frac{\hat\mu F}{2m}\right]u(P).\tag{7}$$
To identify $\hat\mu$, note that $F=-i\sigma^{\mu\nu}\varepsilon_\mu k_\nu$ with $\sigma^{\mu\nu}=\tfrac i2[\gamma^\mu,\gamma^\nu]$. Between spinors at rest only the block-diagonal part $\sigma^{ij}=\epsilon^{ijl}\Sigma^l$ contributes, giving $F\to i\boldsymbol\sigma\cdot(\mathbf k\times\boldsymbol\varepsilon)$. The emission field $\mathbf A=\boldsymbol\varepsilon\,e^{i(\omega t-\mathbf k\cdot\mathbf x)}$ has $\mathbf B=-i\,\mathbf k\times\boldsymbol\varepsilon$, so $F\to-\boldsymbol\sigma\cdot\mathbf B$. The interaction energy $+e\,\varepsilon\cdot\Gamma$ contains $-(e\hat\mu/2m)\boldsymbol\sigma\cdot\mathbf B$, and the moment is $e\hat\mu/2m$.

Now write, for $k^2=0$,
$$\bar u\,\varepsilon\!\cdot\!\Gamma\,S=\bar u\Big[Q\not\varepsilon+\frac{\kappa F}{2m}\Big]\frac{\not P+m}{2p\cdot k}+\varepsilon\cdot\rho(k),$$
with $\rho$ analytic. Replace $\varepsilon$ by $k$. The left side is $Q\bar u$ by (2). The pole term is $Q\bar u$ by (4), since $F\to\not k\not k=0$. So $k\cdot\rho=0$, and the lemma gives $\rho(0)=0$: all off-shell structure of the leg is pushed to order $k$. Expanding the numerator with $\bar u\not\varepsilon(\not p+m)=2\varepsilon\cdot p\,\bar u$ and $F\not k=0$,
$$\bar u\,\varepsilon\!\cdot\!\Gamma\,S=\bar u\left[Q\frac{\varepsilon\cdot p}{p\cdot k}+\frac{QF}{2p\cdot k}+\frac{\kappa F(\not p+m)}{4m\,p\cdot k}\right]+O(k).\tag{8}$$

For an incoming fermion $P=p-k$ and $x=-2p\cdot k$. The mirror identities are $\not ku=(m-\not P)u$ and, from $\not p\not\varepsilon u=(2\varepsilon\cdot p-m\not\varepsilon)u$ and $-\not k\not\varepsilon=F$, $(\not P-m)\not\varepsilon u=[2\varepsilon\cdot p-2m\not\varepsilon+F]u$. Writing $\varepsilon\cdot\Gamma u=[g_1\not\varepsilon+g_2F+g_3\varepsilon\cdot p+g_4\varepsilon\cdot p\not k]u$, the pole part is $(\not P+m)[(g_1+mg_3)\not\varepsilon+(g_2-\tfrac12g_3)F]u/x$. Identity (2) now gives $S\,k\cdot\Gamma u=-Qu$, while $S\not ku\to-u$ and $p\cdot k\,Su=-\tfrac12xSu\to-mu$, so again $g_1+mg_3=Q$. The on-shell limit is the same vertex (7), so the other constant is the same $\kappa$. When $\varepsilon$ is replaced by $k$, the full expression and its pole term both equal $-Qu$, so the lemma again makes the analytic remainder vanish at $k=0$. With $(\not p+m)\not\varepsilon u=2\varepsilon\cdot p\,u$, $-\not k\not\varepsilon=F$ and $\not kF=0$,
$$S\,\varepsilon\!\cdot\!\Gamma\,u=-\left[Q\frac{\varepsilon\cdot p}{p\cdot k}+\frac{QF}{2p\cdot k}+\frac{\kappa(\not p+m)F}{4m\,p\cdot k}\right]u+O(k).\tag{9}$$

For a scalar, $\Gamma^\mu=g_1p^\mu+g_2k^\mu$ and $D=1/x+D_{\rm reg}$ with $x=2\eta\,p\cdot k$. Identity (2) gives $D\,k\cdot\Gamma=\eta Q$, whose limit is $g_1\,p\cdot k/x=\eta g_1/2$, so $g_1(0)=2Q$. The pole term is $\eta Q\,\varepsilon\cdot p/p\cdot k$, and the remainder vanishes at $k=0$ by the lemma.

### Assembly

Emission from leg $i$ multiplies $T$ with $p_i$ replaced by $p_i+\eta_ik$, a momentum-conserving set. Continue $T$ smoothly to independent momenta and expand, $T(p_i+\eta_ik)=T+\eta_ik\cdot\partial_iT+O(k^2)$. The convective terms sum to
$$\sum_i\eta_iQ_i\frac{\varepsilon\cdot p_i}{p_i\cdot k}\,T(p_i+\eta_ik)=JT+\sum_iQ_i\frac{\varepsilon\cdot p_i}{p_i\cdot k}\,k\cdot\partial_iT+O(k),$$
because $\eta_i^2=1$. Adding (3) completes the second term to $\sum G_i\cdot\partial_iT$. The terms with $F$ are already of order $k^0$, so $T$ may be taken unshifted there:
$$\frac Me=\bar u_c\Big[\big(J+\textstyle\sum_iG_i\!\cdot\!\partial_i\big)T+\Big(\frac{Q_cF}{2p_c\cdot k}+\frac{\kappa_cF\Lambda_c}{2p_c\cdot k}\Big)T-T\Big(\frac{Q_aF}{2p_a\cdot k}+\frac{\kappa_a\Lambda_aF}{2p_a\cdot k}\Big)\Big]u_a+O(k).\tag{10}$$

This form still contains $T$ without projectors. Two more identities remove it. Moving $\not p$ to the left through $\not k$ and $\not\varepsilon$,
$$\bar uF\not p=\bar u\not\varepsilon(2p\cdot k-\not p\not k)=\bar u\,[2p\cdot k\,\not\varepsilon-2\varepsilon\cdot p\,\not k+mF],$$
so $Q\bar uF(\not p-m)=-2p\cdot k\,\bar u\not G$. Moving it to the right,
$$\not pFu=(2\varepsilon\cdot p-\not\varepsilon\not p)\not ku=[2\varepsilon\cdot p\,\not k-2p\cdot k\,\not\varepsilon+mF]u,$$
so $Q(\not p-m)Fu=+2p\cdot k\,\not Gu$. Insert $1=\Lambda-(\not p-m)/2m$ next to $F$ in the $Q$ terms:
$$\bar u_c\frac{Q_cF}{2p_c\cdot k}=\bar u_c\Big[\frac{Q_cF\Lambda_c}{2p_c\cdot k}+\frac{\not G_c}{2m_c}\Big],\qquad-\frac{Q_aF}{2p_a\cdot k}u_a=\Big[-\frac{Q_a\Lambda_aF}{2p_a\cdot k}+\frac{\not G_a}{2m_a}\Big]u_a .$$
The $\Lambda$ terms join the $\kappa$ terms to form $\hat\mu=Q+\kappa$. The $\not G$ terms are derivatives of the projectors, $G_i\cdot\partial_i\Lambda_i=\not G_i/2m_i$, so for $N_0=\Lambda_cT\Lambda_a$ the product rule gives
$$\bar u_c\sum_iG_i\!\cdot\!\partial_iN_0\,u_a=\bar u_c\Big[\frac{\not G_c}{2m_c}T+\sum_iG_i\!\cdot\!\partial_iT+T\frac{\not G_a}{2m_a}\Big]u_a .$$
Also $\bar u_cTu_a=\bar u_cN_0u_a$, $\bar u_cF\Lambda_cTu_a=\bar u_cFN_0u_a$ and $\bar u_cT\Lambda_aFu_a=\bar u_cN_0Fu_a$. This is (1) for the extension $N_0$.

### Independence of the extension

Let $\delta N$ be the difference of two extensions; it vanishes on $E$. The gradients of the eight constraints are independent unless numbers $c_i$ and a vector $\ell$ exist with $2c_ip_i=-\eta_i\ell$ for all $i$, which forces $\ell=0=c_i$ or all four momenta parallel. Away from that threshold configuration the constraints serve as local coordinates, and
$$\delta N=\sum_i(p_i^2-m_i^2)Y_i+\Big(\sum_i\eta_ip_i\Big)\cdot X$$
with smooth matrices $Y_i,X^\nu$. At the radiative point $\delta N=-k\cdot X$. The definition of $G_i$ gives
$$G_i\cdot p_i=0,\qquad\sum_i\eta_iG_i=Jk-\varepsilon\sum_i\eta_iQ_i=Jk .$$
Hence $\sum G_i\cdot\partial_i\,\delta N=Jk\cdot X+O(k)$, which cancels $J\,\delta N=-Jk\cdot X$. The moment terms multiply $\delta N=O(k)$ by $F/p\cdot k=O(1)$. The sum of the $1/k$ and $k^0$ terms thus depends on on-shell elastic data alone, while its split into $JN$ and the derivative term depends on the extension.

The displacement $G_i^\nu=\omega_i^{\nu\mu}p_{i\mu}$, with antisymmetric $\omega_i^{\nu\mu}=Q_i(k^\nu\varepsilon^\mu-\varepsilon^\nu k^\mu)/p_i\cdot k$, is an infinitesimal Lorentz transformation of $p_i$, which is why it is tangent to the mass shell. For slow particles $p_i\cdot k\approx m_i\omega$, so $J\approx-\sum\eta_iQ_i\,\boldsymbol\varepsilon\cdot\mathbf v_i/\omega$ is electric-dipole radiation from the change of velocities, and the moment term of each fermion leg reduces to $i\eta_i\hat\mu_i\,\boldsymbol\sigma\cdot(\hat{\mathbf k}\times\boldsymbol\varepsilon)/2m_i$, acting on the spin of that leg, which is magnetic-dipole radiation. A neutral fermion has $G_i=0$ and enters (1) through $\kappa_i$.

### The unpolarized rate: Burnett–Kroll

Write $\bar X=\gamma^0X^\dagger\gamma^0$, so $\overline{XY}=\bar Y\bar X$, $\overline{\not a}=\not a$ for real $a$, and $(\mathrm{Tr}X)^*=\mathrm{Tr}\bar X$. Choose $N=N_0$ and define $W=4m_am_c\mathrm{Tr}[N\bar N]$. On the mass shells $\Lambda_cN\Lambda_a=N$, so
$$\sum_{\rm spins}|\bar u_cNu_a|^2=4m_am_c\mathrm{Tr}[\Lambda_cN\Lambda_a\bar N]=W,$$
and $W$ extends the spin-summed elastic rate. The square of (1) is $J^2W$ plus twice the real part of the interference of $JN$ with the $k^0$ terms, up to $O(k^0)$.

For the derivative term, $\Lambda_a\bar N\Lambda_c=\bar N$ gives $4m_am_cJ\,\mathrm{Tr}[(G\!\cdot\!\partial N)\bar N]$, where $G\cdot\partial=\sum_iG_i\cdot\partial_i$. Its complex conjugate is $4m_am_cJ\,\mathrm{Tr}[N\,G\!\cdot\!\partial\bar N]$, and the two add to $J\,G\cdot\partial W$.

For the moment of $c$ the trace is $\mathrm{Tr}[FN\bar N]$, the projectors being absorbed in $N$ and $\bar N$. Its conjugate is $\mathrm{Tr}[N\bar N\bar F]$, and $\bar F=\not k\not\varepsilon=-F$, so the trace is imaginary and drops out. The same holds for $\mathrm{Tr}[NF\bar N]$, whose conjugate is $\mathrm{Tr}[N\bar F\bar N]$.

Write $J=\varepsilon_\mu J^\mu$ and $G_i^\nu=\varepsilon_\mu G_i^{\mu\nu}$, with $J^\mu=\sum\eta_iQ_ip_i^\mu/p_i\cdot k$ and $G_i^{\mu\nu}=Q_i(p_i^\mu k^\nu/p_i\cdot k-g^{\mu\nu})$. Both vanish against $k_\mu$, so in the polarization sum $-g_{\mu\nu}+(k_\mu n_\nu+n_\mu k_\nu)/k\cdot n$, with $n$ a null reference vector, the second part does not contribute. Therefore
$$\sum|M|^2=-e^2J\!\cdot\!J\Big[W+\sum_i\delta p_i\cdot\partial_iW\Big]+O(k^0),\qquad\delta p_i=\frac{Q_i}{J\cdot J}\Big[\frac{J\cdot p_i}{p_i\cdot k}k-J\Big],\tag{11}$$
where $-J\cdot J=\sum_{\rm pol}(\varepsilon\cdot J)^2\ge0$ and $J\cdot J\neq0$ is assumed. The shifts are $O(k)$ and satisfy $p_i\cdot\delta p_i=0$ and $\sum\eta_i\delta p_i=[(J\cdot J)k-J\sum\eta_iQ_i]/J\cdot J=k$. A change $\delta W=\sum(p_i^2-m_i^2)y_i+(\sum\eta_ip_i)\cdot\xi$ alters the bracket by $-k\cdot\xi+k\cdot\xi+O(k^2)$, so any extension of the elastic rate may be used. The shifted momenta conserve momentum and lie on shell up to $O(k^2)$, and Taylor's theorem turns (11) into
$$\sum|M|^2=-e^2J\!\cdot\!J\;W(p+\delta p)+O(k^0).\tag{12}$$

The cancellation needs the spin sum of the leg concerned. For $a$ polarized along $\mathbf s$, $\not p_a+m_a$ is replaced by a density $\varrho$ whose rest-frame upper block is $m_a(1+\boldsymbol\sigma\cdot\mathbf s)$, and the moment term carries $\Lambda_aF\varrho-\varrho F\Lambda_a$. With $\mathbf b=\mathbf k\times\boldsymbol\varepsilon$ in that frame this is $[i\boldsymbol\sigma\cdot\mathbf b,\,m_a\boldsymbol\sigma\cdot\mathbf s]=-2m_a\boldsymbol\sigma\cdot(\mathbf b\times\mathbf s)$, a rotation of the spin. It survives at order $1/k$ when the elastic rate responds to a spin component along $\mathbf b\times\mathbf s$.

## II. The theorem from on-shell poles, the comparison, and a worked case

From the first half we take the following. Legs carry $p_i,m_i,Q_i,\eta_i$ with $\sum\eta_ip_i+k=0$, $k^2=0$, $\varepsilon\cdot k=0$; $F=\not\varepsilon\not k$; $\Lambda_i=(\not p_i+m_i)/2m_i$; $N$ is an extension of $\Lambda_cT\Lambda_a$ off the elastic surface $E$; $J=\sum\eta_iQ_i\,\varepsilon\cdot p_i/p_i\cdot k$; $G_i=Q_i(\varepsilon\cdot p_i\,k/p_i\cdot k-\varepsilon)$; $\hat\mu=Q+\kappa$. The amplitude theorem is (1), the unpolarized rate is (11) or (12), with $W$ the spin-summed elastic rate. We also reuse three pieces of pure algebra: identities (4) and (5), the reduction of $F$ to $-\boldsymbol\sigma\cdot\mathbf B$ at rest, and the null-vector lemma.

This part has derived the amplitude theorem (1) from off-shell functions and Ward–Takahashi identities, and from it the unpolarized rate (11) and (12). What remains is to derive (1) again from on-shell poles, compare the assumptions of the two derivations, examine where the expansion fails, and test the results numerically in a model.
